# Kleinman-Bylander orbitals under the semilocal operator: residuals, ghosts and variance: verification in Python

```python
# Result under test (one electron, s channel, atomic units inside, eV/angstrom printed):
# H_SL=T+Vs, H_loc=T+Vloc, dV=Vs-Vloc, H_SL phi=eps phi, chi=dV phi, D=<phi|chi>,
# H_KB=H_loc+|chi><chi|/D, Q=1-|phi><chi|/D, c=<chi|u>/D.
# A KB eigenfunction u has (H_SL-E)u = dV Q u; variance = |dV Q u|^2-<u|dV Q u>^2, zero only
# for phi as long as no potential is added. Ghost count = N-1 (D>0) or N (D<0), N = local
# levels below eps. With a small lam*w added, the orbital that grows out of phi has, to leading
# order in lam, variance = lam^2 |rho|^2, rho = -dV (H_loc-eps)^-1 (w-<w>) phi, with a pole at E1_loc=eps.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded, expm
from scipy.optimize import brentq
from scipy.special import erf
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0]*1e10
b, A_s, A_d, lam, bw = 0.8/ANG, 20/EV, 150/EV, 1/EV, 2.0/ANG
gauss = lambda r, s: np.exp(-(r/s)**2)
coul = lambda r: -erf(r/b)/r
Vs = lambda r: coul(r) + A_s*gauss(r, b)
Vwell = lambda r, A: coul(r) - A*gauss(r, b)
def out(label, val, unit=''):
    print(f"{label}: {val:.6g} {unit}")

R, N = 45.0, 449
j = np.arange(1, N+1); r = j*R/(N+1); k = j*np.pi/R
S = np.sqrt(2/(N+1))*np.sin(np.outer(j, j)*np.pi/(N+1))
T = (S*(k**2/2))@S
low = lambda H: eigh(H, subset_by_index=[0, 7])
levels = lambda H: eigh(H, eigvals_only=True, subset_by_index=[0, 7])
HSL = T + np.diag(Vs(r)); eSL, vSL = eigh(HSL)
eps = eSL[0]; phi = vSL[:, 0]*np.sign(vSL[:, 0].sum()); w = gauss(r, bw)
wbar = phi@(w*phi)

def kb(vloc):
    dV = Vs(r)-vloc; chi = dV*phi; D = phi@chi
    return T+np.diag(vloc)+np.outer(chi, chi)/D, dV, chi, D
def series(x, pts, der=0):   # u, u' or u'' off the grid from the sine series
    a = S@x; ph = np.outer(np.atleast_1d(pts), k)
    f = [np.sin(ph)@a, np.cos(ph)@(a*k), -np.sin(ph)@(a*k*k)][der]
    return np.sqrt(2/R)*f
def hsl_u(x, pts, l=0.0):
    return -0.5*series(x, pts, 2)+(Vs(pts)+l*gauss(pts, bw))*series(x, pts)
xg, wg = np.polynomial.legendre.leggauss(16)
def quad(a, c, n):
    e = np.linspace(a, c, n+1); h = (c-a)/n/2
    return ((e[:-1, None]+h)+h*xg).ravel(), np.tile(h*wg, n)
def moments_definition(x, l=0.0):
    p, q = quad(0, R, 45); u = series(x, p); hu = hsl_u(x, p, l); E = q@(u*hu)
    return E, q@(hu-E*u)**2
def moments_formula(x, E, dV, chi, D):
    res = dV*(x-phi*(chi@x)/D)
    return E+x@res, res@res-(x@res)**2
def fd(V, a, c, n, m):
    h = (c-a)/(n+1); p = a+h*np.arange(1, n+1); d = 1/h**2+V(p); o = -0.5/h**2*np.ones(n-1)
    e, v = eigh_tridiagonal(d, o, select='i', select_range=(0, m))
    return p, d, o, e, v

print("inputs: b=0.8 A, A_s=20 eV, A_d=150 eV, lambda=1 eV, width of w=2 A")
out("eps (reference s)", eps*EV, "eV"); out("second s level of H_SL", eSL[1]*EV, "eV")
dlev = lambda A: low(T+np.diag(Vwell(r, A)+3/r**2))
ed, vd = dlev(A_d)
out("d level", ed[0]*EV, "eV"); out("<r> of d", vd[:, 0]**2@r*ANG, "A")
out("<r> of phi", phi**2@r*ANG, "A")
vl = Vwell(r, A_d); H, dV, chi, D = kb(vl); eK, vK = eigh(H); eL = levels(T+np.diag(vl))
out("D", D*EV, "eV"); out("KB energy <chi|chi>/D", chi@chi/D*EV, "eV")
print("local s levels: %.4f %.4f %.4f eV" % tuple(eL[:3]*EV))
print("KB s levels: %.4f %.4f %.4f eV" % tuple(eK[:3]*EV))
ng = int((eK < eps-1e-8).sum()); assert ng >= 1 and abs(eK[ng]-eps) < 1e-9
Eg, g = eK[0], vK[:, 0]

def ghost_fd(n):   # secular root on an independent finite-difference grid
    p, _, _, _, v = fd(Vs, 0, R, n, 0); _, d, o, e, _ = fd(lambda x: Vwell(x, A_d), 0, R, n, 1)
    ch = (Vs(p)-Vwell(p, A_d))*v[:, 0]; Dn = ch@v[:, 0]
    def f(E):
        ab = np.array([np.r_[0, o], d-E, np.r_[o, 0]])
        return Dn+ch@solve_banded((1, 1), ab, ch)
    return brentq(f, e[0]+1e-6, e[1]-1e-6, xtol=1e-12)
Eg_fd = (4*ghost_fd(8999)-ghost_fd(4499))/3
assert abs(Eg_fd-Eg) < 1e-5
out("ghost level, finite-difference secular root", Eg_fd*EV, "eV")

def counts(vloc):
    Hk, _, _, Dk = kb(vloc); ek = levels(Hk); el = levels(T+np.diag(vloc))
    assert np.min(abs(ek-eps)) < 1e-9
    n, nl = int((ek < eps-1e-8).sum()), int((el < eps).sum())
    assert n == (nl-1 if Dk > 0 else nl)
    return n, Dk
scan = [counts(Vwell(r, A/EV))[0] for A in range(0, 301, 25)]
assert scan[0] == 0 and 1 in scan
print("ghosts for depth 0,25,..,300 eV:", *scan)
n1, D1 = counts(Vs(r)+150/EV*gauss(r, 1.2/ANG))
n2, D2 = counts(coul(r)+150/EV*gauss(r, 1.2/ANG)-500/EV*gauss(r, 0.4/ANG))
assert D1 < 0 and D2 < 0 and n1 == 0 and n2 >= 1
print(f"D<0 cases: D={D1*EV:.3f} eV ghosts {n1}; D={D2*EV:.3f} eV ghosts {n2}")
Astar = brentq(lambda A: levels(T+np.diag(Vwell(r, A)))[1]-eps, 0, A_d, xtol=1e-12)
Add = brentq(lambda A: dlev(A)[0][0]-eps, 0, 200/EV, xtol=1e-8)
assert counts(Vwell(r, Astar-0.5/EV))[0] == 0 and counts(Vwell(r, Astar+0.5/EV))[0] == 1
assert Add > Astar
out("ghost threshold A*", Astar*EV, "eV"); out("depth with d level = eps", Add*EV, "eV")

assert moments_definition(vK[:, ng])[1] < 1e-14
for A in (0.0, A_d):   # first KB state above the reference, with and without a ghost
    Hk, dk, ck, Dk = kb(Vwell(r, A)); e, v = low(Hk); i = int((e < eps+1e-8).sum())
    m, f = moments_definition(v[:, i]), moments_formula(v[:, i], e[i], dk, ck, Dk)
    assert np.allclose(m, f, rtol=1e-6, atol=0) and m[1] > 1e-9
    print(f"depth {A*EV:.0f} eV, next KB s: E={e[i]*EV:.4f} eV, var={m[1]*EV**2:.4g} eV^2")
EVg, s2g = moments_definition(g)
assert np.allclose((EVg, s2g), moments_formula(g, Eg, dV, chi, D), rtol=1e-6, atol=0)
assert EVg > eSL[1] > eps > Eg
cg = chi@g/D
out("ghost c (magnitude)", abs(cg)); out("ghost <r>", g**2@r*ANG, "A")
out("ghost E_V in H_SL", EVg*EV, "eV"); out("ghost variance", s2g*EV**2, "eV^2")
out("ghost E_V", EVg, "hartree"); out("ghost variance", s2g, "hartree^2")

idx = [i for i in range(79) if g[i]*g[i+1] < 0]
nodes = [brentq(lambda x: series(g, x)[0], r[i], r[i+1], xtol=1e-14) for i in idx]
assert len(nodes) >= 1
print("ghost nodes:", *["%.4f" % (x*ANG) for x in nodes], "A")
y = 5000/EV; Pdef = Pform = 0.0
for r0 in nodes:
    gp = series(g, r0, 1)[0]; al = -(Vs(r0)-Vwell(r0, A_d))*cg*series(phi, r0)[0]/gp
    f = lambda x: abs(hsl_u(g, x)[0]/series(g, x)[0])-y
    x0 = abs(al)/y
    p, q = quad(brentq(f, r0-3*x0, r0-x0/3, xtol=1e-14), brentq(f, r0+x0/3, r0+3*x0, xtol=1e-14), 1)
    Pdef += q@series(g, p)**2; Pform += 2/3*gp**2*x0**3
    out("|alpha|", abs(al)*EV*ANG, "eV A"); out("|g'(r0)|", abs(gp)/ANG**1.5, "A^-3/2")
assert abs(Pdef/Pform-1) < 0.02
print(f"P(|E_L|>5000 eV): direct {Pdef:.4e}, tail law {Pform:.4e}")
edges = [0.0]+nodes+[R]; pocket = []
for a, c in zip(edges[:-1], edges[1:]):
    e = (4*fd(Vs, a, c, 6001, 0)[3][0]-fd(Vs, a, c, 3000, 0)[3][0])/3
    p, q = quad(a, c, 40); u = series(g, p)
    assert e <= (q@(u*hsl_u(g, p)))/(q@u**2)
    pocket.append(e)
EFN = min(pocket); assert eps < EFN <= EVg
print("pocket levels:", *["%.4f" % (e*EV) for e in pocket], "eV")
out("fixed-node error E_FN-eps", (EFN-eps)*EV, "eV")

def valence(A, l):
    Hk = kb(Vwell(r, A))[0]; e, v = low(Hk+np.diag(l*w)); i = np.argmax(abs(phi@v))
    return e[i], v[:, i]*np.sign(phi@v[:, i])
def var_coef(A, l):   # variance/lam^2 from diagonalisation, averaged over +-lam
    s = 0.0
    for x in (l, -l):
        u = valence(A, x)[1]; hu = HSL@u+x*w*u; s += np.sum((hu-(u@hu)*u)**2)
    return s/(2*l*l)
def rho_of(A):
    v = Vwell(r, A)
    return -(Vs(r)-v)*np.linalg.solve(T+np.diag(v-eps), (w-wbar)*phi)
coef = {}
for A in (0, 50, 100, 150, 200):
    coef[A] = var_coef(A/EV, 1e-3/EV); rr = rho_of(A/EV)
    assert abs(coef[A]/(rr@rr)-1) < 1e-2
    print(f"depth {A} eV: var/lam^2 direct {coef[A]:.4e}, formula {rr@rr:.4e}")
assert coef[150] > coef[0]
near = []
for dl in (0.05, 0.10):
    A = Astar+dl/EV; e, v = low(T+np.diag(Vwell(r, A))); p1 = v[:, 1]
    pole = (p1@((w-wbar)*phi))**2*np.sum(((Vs(r)-Vwell(r, A))*p1)**2)/(e[1]-eps)**2
    near.append(var_coef(A, 1e-5/EV)); assert abs(near[-1]/pole-1) < 0.05
    print(f"A*+{dl:.2f} eV: var/lam^2 direct {near[-1]:.4e}, pole {pole:.4e}")
assert abs(near[0]/near[1]-4) < 0.2 and near[1] > max(coef.values())

rho = rho_of(A_d); oth = [i for i in range(N) if i != ng]
u1 = vK[:, oth]@((vK[:, oth].T@(w*phi))/(eps-eK[oth]))
assert np.linalg.norm(dV*(u1-phi*(chi@u1)/D)-rho) < 1e-7*np.linalg.norm(rho)+1e-10
ag = g@(w*phi)/(eps-Eg); ls = 0.01/EV; us = valence(A_d, ls)[1]
assert abs((g@us)/(ls*ag)-1) < 0.02
dEcoef = np.sum((vSL[:, 1:].T@rho)**2/(eSL[1:]-eps))
dEs = us@(HSL@us+ls*w*us)-levels(HSL+np.diag(ls*w))[0]
assert abs(dEs/(ls**2*dEcoef)-1) < 0.03
out("<w>", wbar); out("|<g|w|phi>|", abs(g@(w*phi)))
out("ghost share <rho_g|rho>/|rho|^2", (ag*dV*(g-cg*phi))@rho/(rho@rho))
Eu, u = valence(A_d, lam); Eu_V, s2u = moments_definition(u, lam)
assert np.allclose((Eu_V, s2u), moments_formula(u, Eu, dV, chi, D), rtol=1e-6, atol=0)
eP, vP = low(HSL+np.diag(lam*w)); temple = s2u/(eP[1]-Eu_V)
assert 0 < Eu_V-eP[0] <= temple
print(f"lam=1 eV: |<g|u>| {abs(g@u):.4e}, first order {abs(lam*ag):.4e}")
print(f"lam=1 eV: E_KB {Eu*EV:.5f}, E_V {Eu_V*EV:.5f}, E_SL {eP[0]*EV:.5f} eV")
print(f"variance {s2u*EV**2:.4e}, leading {lam**2*(rho@rho)*EV**2:.4e} eV^2")
print(f"E_V-E_SL {(Eu_V-eP[0])*EV:.4e}, leading {lam**2*dEcoef*EV:.4e}, Temple {temple*EV:.4e} eV")
out("variance/(E_V-E_SL)", s2u/(Eu_V-eP[0])*EV, "eV")

rng = np.random.default_rng(1); fine = (np.arange(12000)+0.5)*0.0025; ns = 400000
def sample(x, l):
    f = series(x, fine); pick = rng.choice(fine.size, ns, p=f**2/np.sum(f**2))
    return hsl_u(x, fine, l)[pick]/f[pick]
el = sample(g, 0.0); assert abs(el.mean()-EVg) < 5*np.sqrt(s2g/ns)
print(f"sampled ghost E_V {el.mean()*EV:.2f} +- {el.std()/np.sqrt(ns)*EV:.2f} eV")
el = sample(u, lam); err = ((el-el.mean())**2).std()/np.sqrt(ns)
assert abs(el.var()-s2u) < 5*err
print(f"sampled variance of u {el.var()*EV**2:.4e} +- {err*EV**2:.1e} eV^2")

HKp, HSp, dt = H+np.diag(lam*w), HSL+np.diag(lam*w), 0.1
eq, vq = low(HKp); a0 = abs(vq[:, 0]@vP[:, 0]); tstar = np.log(1/a0)/(Eu-eq[0])
PK, PS = expm(-dt*HKp), expm(-dt*HSp); x, z, tc = vP[:, 0].copy(), u.copy(), None
for n in range(1, 1001):
    x = PK@x; x /= np.linalg.norm(x); z = PS@z; z /= np.linalg.norm(z)
    if tc is None and (vq[:, 0]@x)**2 > 0.5:
        tc = n*dt
assert tc is not None and abs(tc-tstar) < 1.5*dt
assert abs(x@HKp@x-eq[0]) < 1e-7 and abs(z@HSp@z-eP[0]) < 1e-8
out("ghost amplitude in SL orbital", a0); out("E_u-E_g", (Eu-eq[0])*EV, "eV")
print(f"collapse time: propagated {tc/EV:.4f}, formula {tstar/EV:.4f} 1/eV")
print(f"long-time energy: H_KB {x@HKp@x*EV:.4f}, H_SL {z@HSp@z*EV:.5f} eV")
print("checks complete")
```

Printed output:

```
inputs: b=0.8 A, A_s=20 eV, A_d=150 eV, lambda=1 eV, width of w=2 A
eps (reference s): -5.19582 eV
second s level of H_SL: -2.0139 eV
d level: -10.5215 eV
<r> of d: 1.01962 A
<r> of phi: 2.0485 A
D: 10.7634 eV
KB energy <chi|chi>/D: 63.4638 eV
local s levels: -90.0960 -19.3389 -3.0528 eV
KB s levels: -47.2689 -5.1958 -2.0255 eV
ghost level, finite-difference secular root: -47.2689 eV
ghosts for depth 0,25,..,300 eV: 0 0 0 1 1 1 1 1 1 1 2 2 2
D<0 cases: D=-25.494 eV ghosts 0; D=-20.078 eV ghosts 1
ghost threshold A*: 71.2144 eV
depth with d level = eps: 127.838 eV
depth 0 eV, next KB s: E=-2.0182 eV, var=0.02996 eV^2
depth 150 eV, next KB s: E=-2.0255 eV, var=9.262 eV^2
ghost c (magnitude): 1.52835 
ghost <r>: 0.400232 A
ghost E_V in H_SL: 58.92 eV
ghost variance: 1616.46 eV^2
ghost E_V: 2.16527 hartree
ghost variance: 2.18305 hartree^2
ghost nodes: 0.8245 A
|alpha|: 16.5614 eV A
|g'(r0)|: 2.46715 A^-3/2
P(|E_L|>5000 eV): direct 1.4741e-07, tail law 1.4746e-07
pocket levels: 51.8691 -3.7869 eV
fixed-node error E_FN-eps: 1.40887 eV
depth 0 eV: var/lam^2 direct 2.0110e-03, formula 2.0110e-03
depth 50 eV: var/lam^2 direct 3.2637e-01, formula 3.2637e-01
depth 100 eV: var/lam^2 direct 8.0133e-01, formula 8.0133e-01
depth 150 eV: var/lam^2 direct 5.7444e-01, formula 5.7444e-01
depth 200 eV: var/lam^2 direct 3.0245e+00, formula 3.0245e+00
A*+0.05 eV: var/lam^2 direct 1.1452e+05, pole 1.1385e+05
A*+0.10 eV: var/lam^2 direct 2.8673e+04, pole 2.8336e+04
<w>: 0.412433 
|<g|w|phi>|: 0.0502091 
ghost share <rho_g|rho>/|rho|^2: 0.163511 
lam=1 eV: |<g|u>| 1.1667e-03, first order 1.1934e-03
lam=1 eV: E_KB -4.79743, E_V -4.79262, E_SL -4.79728 eV
variance 5.3560e-01, leading 5.7444e-01 eV^2
E_V-E_SL 4.6636e-03, leading 5.0068e-03, Temple 1.8784e-01 eV
variance/(E_V-E_SL): 114.848 eV
sampled ghost E_V 58.88 +- 0.06 eV
sampled variance of u 5.5126e-01 +- 1.2e-02 eV^2
ghost amplitude in SL orbital: 0.00649821 
E_u-E_g: 41.5223 eV
collapse time: propagated 0.1249, formula 0.1213 1/eV
long-time energy: H_KB -46.3197, H_SL -4.79728 eV
checks complete
```
